# Abel projection and inversion of velocity-map images

I want the three-dimensional velocity distribution of photoelectrons from a flat image, and then the energy interval between two fine-structure lines from two ring radii. I start with the geometry, invert the projection, apply it to a photoelectron shell, and finish with a model of slow-electron imaging of S⁻.

## Premises and conventions

1. An electron leaves the anion with velocity $\mathbf v$, measured in the rest frame of the anion. The imaging is linear: the electron lands at $x=\kappa v_x$, $z=\kappa v_z$, with one constant $\kappa$ for all electrons of an image. The origin is the landing point for $\mathbf v=0$.
2. The third velocity component is not recorded. I give it the coordinate $y=\kappa v_y$, so that $(x,y,z)$ is velocity space drawn to the scale of the image.
3. The density $f$ of electrons in this space is cylindrically symmetric about $z$. It depends on $z$ and on $r=\sqrt{x^2+y^2}$.
4. For each fixed $z$, $f$ is continuously differentiable in $r$, it vanishes for $r\ge a$, and $(1/r)\,\partial f/\partial r$ is bounded.

Further symbols are $s=\sqrt{x^2+y^2+z^2}$ for the radius in space and $\rho=\sqrt{x^2+z^2}$ for the radius in the image.

## Forward projection

The image adds up all electrons with the same $x$ and $z$:

$$P(x,z)=\int_{-\infty}^{\infty} f\,dy=2\int_0^\infty f\!\left(\sqrt{x^2+y^2},z\right)dy .$$

The factor 2 comes from the symmetry $y\to-y$. I take $x>0$; negative $x$ gives the same values. At fixed $x$, $r^2=x^2+y^2$ gives $r\,dr=y\,dy$, hence $dy=r\,dr/\sqrt{r^2-x^2}$, and

$$P(x,z)=2\int_x^\infty\frac{f(r,z)\,r\,dr}{\sqrt{r^2-x^2}} .$$

The coordinate $z$ is a label here: each image row is the projection of one slice of the distribution.

## Inversion

I claim that

$$f(r,z)=-\frac1\pi\int_r^\infty\frac{\partial P}{\partial x}\,\frac{dx}{\sqrt{x^2-r^2}} .$$

To prove it I suppress $z$, write $f'$ for the derivative with respect to the cylindrical radius, and evaluate the right-hand side.

**Step 1: the slope of the image.** I differentiate the $y$ form of $P$ under the integral. Premise 4 permits this, because the differentiated integrand is bounded and vanishes for $y>a$. With $t=\sqrt{x^2+y^2}$ and $\partial t/\partial x=x/t$,

$$\frac{dP}{dx}=2x\int_0^\infty\frac{f'(t)}{t}\,dy .$$

**Step 2: remove the root.** I set $x^2=r^2+q^2$ with $q\ge0$. Then $x\,dx=q\,dq$, so $dx/\sqrt{x^2-r^2}=dq/x$. The factor $x$ from step 1 cancels:

$$-\frac1\pi\int_r^\infty\frac{dP}{dx}\frac{dx}{\sqrt{x^2-r^2}}=-\frac2\pi\int_0^\infty\!\!\int_0^\infty\frac{f'(t)}{t}\,dy\,dq,\qquad t^2=r^2+q^2+y^2 .$$

**Step 3: polar coordinates.** The integrand depends on $q$ and $y$ through $p^2=q^2+y^2$ alone. The quarter plane has the area element $(\pi/2)\,p\,dp$ after integration over the angle. At fixed $r$, $p\,dp=t\,dt$. Therefore

$$-\frac2\pi\cdot\frac\pi2\int_r^a\frac{f'(t)}{t}\,t\,dt=-\int_r^a f'(t)\,dt=f(r)-f(a)=f(r),$$

since $f(a)=0$. This proves the claim. It also shows that two different distributions satisfying the premises cannot give the same image.

**A worked check.** For $f=(a^2-r^2)^2$ inside $r<a$ and zero outside, the projection is

$$P(x)=\tfrac{16}{15}(a^2-x^2)^{5/2},\qquad \frac{dP}{dx}=-\tfrac{16}{3}\,x\,(a^2-x^2)^{3/2}.$$

With $c^2=a^2-r^2$ and the substitution of step 2, the inversion gives

$$\frac{16}{3\pi}\int_0^c(c^2-q^2)^{3/2}dq=\frac{16}{3\pi}\cdot\frac{3\pi c^4}{16}=(a^2-r^2)^2 ,$$

which is the function I started from.

## The image of one photoelectron line

I now add the premise of one-photon electric-dipole detachment of randomly oriented anions by light linearly polarised along $z$. The angular distribution is then $1+\beta P_2(\cos\theta)$, with $P_2(u)=(3u^2-1)/2$, $\cos\theta=z/s$ and $-1\le\beta\le2$. It has the symmetry required by premise 3.

A sharp line with $N$ electrons lies on a shell of radius $R$:

$$f=\frac{N}{4\pi R^2}\,\delta(s-R)\left[1+\beta P_2(z/s)\right].$$

A line of sight with $\rho<R$ meets the shell at $y=\pm\sqrt{R^2-\rho^2}$. At both points $|\partial s/\partial y|=\sqrt{R^2-\rho^2}/R$, so each contributes $R/\sqrt{R^2-\rho^2}$ to the integral over the delta function. Both points have the same $z$, and the angular factor comes out unchanged:

$$P(x,z)=\frac{N}{2\pi R\sqrt{R^2-\rho^2}}\left[1+\beta P_2(z/R)\right],\qquad \rho<R .$$

For $\beta=0$ this is the isotropic shell, whose image varies as $1/\sqrt{R^2-\rho^2}$ and rises towards the rim. The fraction of its electrons that land within a disc of radius $\rho$ is

$$\frac1N\int_0^\rho P\,2\pi\rho'\,d\rho'=1-\sqrt{1-\rho^2/R^2},$$

which reaches 1 at $\rho=R$, as it must. A large shell thus puts electrons inside a smaller ring, and the inversion separates the two.

The sharp shell violates premise 4, so I use a smooth radial profile of full width $w$ for the inversion:

$$b(s)=\frac{15}{8w}\left[1-\frac{4(s-R)^2}{w^2}\right]^2\quad\text{for }|s-R|<\frac w2,$$

and zero elsewhere, with $R>w/2$. It has unit area, and both $b$ and its slope vanish at the edges. The density $f=N\,b(s)\,[1+\beta P_2(z/s)]/(4\pi s^2)$ satisfies premise 4 in every row.

## From the inverted image to the spectrum

After inverting every row I collect the electrons per unit radius:

$$n(s)=2\pi s^2\int_0^\pi f(s\sin\theta,\,s\cos\theta)\sin\theta\,d\theta=N\,b(s).$$

The anisotropy drops out because $P_2(u)$ integrates to zero over $-1\le u\le1$. Weighting with $P_2$ instead returns the anisotropy, since the integral of $P_2^2$ over the same range is $2/5$:

$$\beta\,n(s)=5\cdot2\pi s^2\int_0^\pi f\,P_2(\cos\theta)\sin\theta\,d\theta .$$

Both operations and the inversion are linear, so several lines give the sum of their profiles.

The kinetic energy is $E=m_ev^2/2$, and $R=\kappa v$. Hence

$$E=kR^2,\qquad k=\frac{m_e}{2\kappa^2},\qquad \frac{dE}{E}=2\,\frac{dR}{R}.$$

The radius grows as $\sqrt E$. The spectrum per unit energy is $n_E(E)=n(R)\,dR/dE=n(R)/(2kR)$. For the full width $w$ no linearisation is needed:

$$\delta E=k\left[\left(R+\tfrac w2\right)^2-\left(R-\tfrac w2\right)^2\right]=2kRw=2E\,\frac wR .$$

If I adjust $\kappa$ so that a ring keeps its radius $R$ while $w$ stays the same, $\delta E$ is proportional to $E$. This is the gain from slow electrons.

## When two fine-structure lines separate

Let two anion levels, an interval $\Delta$ apart, detach to the same level of the neutral atom. I omit the recoil energy of the atom. With $B$ the binding energy of the electron in the lower anion level, the two kinetic energies are

$$E_l=h\nu-B,\qquad E_u=h\nu-B+\Delta .$$

The upper level gives the outer ring, and the interval follows from the radii as $\Delta=k(R_u^2-R_l^2)$. The ring separation is

$$R_u-R_l=R_u\left(1-\sqrt{1-\Delta/E_u}\right).$$

Two profiles of full width $w$ do not overlap if $R_u-R_l>w$. For $w<R_u$ this means $\sqrt{1-\Delta/E_u}<1-w/R_u$. Both sides are non-negative, so I may square them:

$$\frac{\Delta}{E_u}>1-\left(1-\frac w{R_u}\right)^2=\frac{2w}{R_u}\left(1-\frac{w}{2R_u}\right).$$

The lines are therefore separate as long as

$$E_u<E_{\max}=\frac{\Delta}{\dfrac{2w}{R_u}\left(1-\dfrac{w}{2R_u}\right)} .$$

## Numerical illustration: a model of S⁻ imaging

I describe S⁻ by a model with two anion levels and one final level. Its assumed parameters are a binding energy $B$ of 2.0 eV, an interval $\Delta$ of 50 meV, an outer ring radius $R_u$ of 15 mm, a profile width $w$ of 0.5 mm, and $\beta=0$ for both lines. I compare photon energies of 2.02 eV and 3.02 eV, with $\kappa$ adjusted to keep $R_u$ and with the same $w$.

| Quantity | Slow electrons | Fast electrons |
|---|---|---|
| $h\nu$ (eV) | 2.02 | 3.02 |
| $E_l$ (eV) | 0.02 | 1.02 |
| $E_u$ (eV) | 0.07 | 1.07 |
| $R_l$ (mm) | 8.02 | 14.6 |
| $R_u-R_l$ (mm) | 6.98 | 0.355 |
| $\delta E$ of the outer line (meV) | 4.67 | 71.3 |

With slow electrons the separation exceeds $w$, and the inverted image shows two separate profiles. With fast electrons the separation is smaller than $w$, and the profiles overlap.

The slow image still needs the inversion. For sharp shells, a fraction 0.155 of the outer line's electrons lands inside the radius $R_l$ of the inner ring.

The limit for this model is $E_{\max}$ = 763 meV. Since $h\nu=E_u+B-\Delta$, the two lines separate for photon energies above $B$ and below 2.71 eV.